# Choosing the ion fluence for one donor per site: verification in Python

```python
# Result under test: with Poisson ion arrivals and a preset exposure, the chance
# of exactly one active donor is P1 = mu*exp(-mu), whose maximum is 1/e at mu = 1.
#   m   = fluence * aperture area = mean number of arriving ions
#   eta = chance that an arriving ion becomes an active donor
#   mu  = eta * m = mean number of active donors
# Reference values come from the rate equations of the counting process,
# explicit activation sums, numerical maximization and a random simulation.
import math
import numpy as np
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

MAX_IONS = 60


def arrival_probabilities(mean_ions, stop_after_first=False):
    """Solve the rate equations for the number of arrived ions."""
    rates = np.zeros((MAX_IONS, MAX_IONS))
    last_open_state = 1 if stop_after_first else MAX_IONS - 1
    for k in range(last_open_state):
        rates[k, k] = -1.0
        rates[k + 1, k] = 1.0
    return expm(rates * mean_ions)[:, 0]


def donor_probability(n, mean_ions, eta, stop_after_first=False):
    """Chance of n active donors, summed over the number of arrived ions."""
    arrivals = arrival_probabilities(mean_ions, stop_after_first)
    return sum(arrivals[k] * math.comb(k, n) * eta**n * (1 - eta)**(k - n)
               for k in range(n, MAX_IONS))


# Model parameters
diameter = 20.0      # nm
eta = 0.6
n_sites = 400
dose_error = 0.2
long_limit = 10.0    # mean arrivals in the time limit if the beam never stopped
area = math.pi * diameter**2 / 4

# Arrival law and donor-number formulas, at several means and yields
for m in (0.3, 1.7, 5.0):
    arrivals = arrival_probabilities(m)
    for k in range(6):
        poisson = math.exp(-m) * m**k / math.factorial(k)
        assert abs(arrivals[k] - poisson) < 1e-11
    for y in (0.25, 0.6, 1.0):
        mu = y * m
        several = sum(donor_probability(n, m, y) for n in range(2, 40))
        assert abs(donor_probability(0, m, y) - math.exp(-mu)) < 1e-11
        assert abs(donor_probability(1, m, y) - mu * math.exp(-mu)) < 1e-11
        assert abs(several - (1 - (1 + mu) * math.exp(-mu))) < 1e-10

# Numerical maximum over fluence, for several yields
optimum = {}
for y in (0.25, 0.6, 1.0):
    top_fluence = 10.0 / area
    search = minimize_scalar(lambda f: -donor_probability(1, f * area, y),
                             bounds=(0.0, top_fluence), method="bounded",
                             options={"xatol": 1e-10})
    scan = [donor_probability(1, f * area, y)
            for f in np.linspace(0.0, top_fluence, 101)]
    assert max(scan) <= -search.fun + 1e-11
    # A flat maximum fixes its position only to about the root of rounding error
    assert abs(search.x * y * area - 1) < 1e-5
    assert abs(-search.fun - math.exp(-1)) < 1e-10
    optimum[y] = (search.x, -search.fun)

best_fluence, best_p1 = optimum[eta]
best_ions = best_fluence * area
p0 = donor_probability(0, best_ions, eta)
p_several = sum(donor_probability(n, best_ions, eta) for n in range(2, 40))

# Curvature at the maximum and the effect of a dose error
h = 0.01
centre = 1 / eta
curvature = (donor_probability(1, centre * (1 + h), eta)
             - 2 * donor_probability(1, centre, eta)
             + donor_probability(1, centre * (1 - h), eta)) / h**2
assert abs(curvature + math.exp(-1)) < 1e-4   # finite-difference error about 1e-5
p_low = donor_probability(1, centre * (1 - dose_error), eta)
p_high = donor_probability(1, centre * (1 + dose_error), eta)
quadratic_ratio = 1 - dose_error**2 / 2
for p in (p_low, p_high):
    # The first neglected term is of third order in the dose error
    assert abs(p / best_p1 - quadratic_ratio) < dose_error**3 / 2

# Mistaken choice: one arriving ion on average, yield ignored
p_mistake = donor_probability(1, 1.0, eta)
assert p_mistake < best_p1

# Ideal detection of the first arrival, after which the beam is stopped
for m in (0.5, 2.0, long_limit):
    p_detected = donor_probability(1, m, eta, stop_after_first=True)
    assert abs(p_detected - eta * (1 - math.exp(-m))) < 1e-11
assert p_detected > best_p1

# Simulation with random waiting times between ions, for many arrays of sites
rng = np.random.default_rng(12345)
n_arrays = 500
shape = (n_arrays * n_sites, 25)
arrival_times = np.cumsum(rng.exponential(1.0, shape), axis=1)
active = rng.random(shape) < eta
donors = ((arrival_times < best_ions) & active).sum(axis=1)
single_counts = (donors == 1).reshape(n_arrays, n_sites).sum(axis=1)
expected_single = n_sites * best_p1
spread_single = math.sqrt(n_sites * best_p1 * (1 - best_p1))
# Five standard errors are allowed for the sampled mean and spread
assert (abs(single_counts.mean() - expected_single)
        < 5 * spread_single / math.sqrt(n_arrays))
assert (abs(single_counts.std(ddof=1) / spread_single - 1)
        < 5 / math.sqrt(2 * n_arrays))

print(f"aperture diameter: {diameter:.1f} nm")
print(f"aperture area: {area:.2f} nm^2")
print(f"activation yield eta: {eta:.2f}")
print(f"optimum fluence: {best_fluence:.4e} nm^-2")
print(f"optimum fluence, converted: {best_fluence * 1e14:.3e} cm^-2")
print(f"mean arriving ions at optimum: {best_ions:.4f}")
print(f"mean active donors at optimum: {eta * best_ions:.4f}")
print(f"maximum chance of exactly one donor: {best_p1:.6f}")
print(f"1/e: {math.exp(-1):.6f}")
print(f"maximum chance in percent: {100 * best_p1:.1f} %")
print(f"chance of no donor at optimum: {p0:.4f}")
print(f"chance of two or more donors at optimum: {p_several:.4f}")
for y in (0.25, 1.0):
    print(f"maximum chance for yield {y:.2f}: {optimum[y][1]:.6f}")
print(f"curvature of P1 at mu = 1, finite difference: {curvature:.4f}")
print(f"relative dose error: {100 * dose_error:.0f} %")
print(f"chance of one donor, dose too low: {p_low:.4f}")
print(f"chance of one donor, dose too high: {p_high:.4f}")
print(f"ratio to maximum, dose too low: {p_low / best_p1:.4f}")
print(f"ratio to maximum, dose too high: {p_high / best_p1:.4f}")
print(f"ratio to maximum, quadratic estimate: {quadratic_ratio:.4f}")
print(f"chance of one donor if mean arriving ions = 1: {p_mistake:.4f}")
print(f"time limit with detection, in mean arrivals: {long_limit:.1f}")
print(f"chance of one donor with ideal detection: {p_detected:.4f}")
print(f"sites in array: {n_sites}")
print(f"expected singly occupied sites: {expected_single:.1f}")
print(f"standard deviation of that number: {spread_single:.1f}")
print(f"simulated arrays: {n_arrays}")
print(f"simulated mean of singly occupied sites: {single_counts.mean():.1f}")
print(f"simulated standard deviation: {single_counts.std(ddof=1):.1f}")
print("no test failed")
```

It prints:

```
aperture diameter: 20.0 nm
aperture area: 314.16 nm^2
activation yield eta: 0.60
optimum fluence: 5.3052e-03 nm^-2
optimum fluence, converted: 5.305e+11 cm^-2
mean arriving ions at optimum: 1.6667
mean active donors at optimum: 1.0000
maximum chance of exactly one donor: 0.367879
1/e: 0.367879
maximum chance in percent: 36.8 %
chance of no donor at optimum: 0.3679
chance of two or more donors at optimum: 0.2642
maximum chance for yield 0.25: 0.367879
maximum chance for yield 1.00: 0.367879
curvature of P1 at mu = 1, finite difference: -0.3679
relative dose error: 20 %
chance of one donor, dose too low: 0.3595
chance of one donor, dose too high: 0.3614
ratio to maximum, dose too low: 0.9771
ratio to maximum, dose too high: 0.9825
ratio to maximum, quadratic estimate: 0.9800
chance of one donor if mean arriving ions = 1: 0.3293
time limit with detection, in mean arrivals: 10.0
chance of one donor with ideal detection: 0.6000
sites in array: 400
expected singly occupied sites: 147.2
standard deviation of that number: 9.6
simulated arrays: 500
simulated mean of singly occupied sites: 147.4
simulated standard deviation: 9.9
no test failed
```
